# Why One Spectral Line Has Several Einstein B Coefficients: verification in Python

```python
"""
Result under test: the Einstein B coefficient depends on the radiation measure.
The induced rate W = B_x * measure_x, per atom in the initial level,
is the same for every measure x:
  nu, omega, lambda : energy density per frequency, angular frequency, wavelength
  J : intensity per frequency averaged over directions
  F : intensity per frequency summed over directions (beam irradiance)
B_omega = 2 pi B_nu, B_lambda = lambda^2 B_nu/c,
B_J = 4 pi B_nu/c, B_F = B_nu/c.
A is the spontaneous emission rate; dipole is the transition dipole magnitude.
The two levels are nondegenerate. SI units are used unless stated otherwise.
"""
import numpy as np
from scipy.constants import (c, h, hbar, k, epsilon_0, e, m_e,
                             Stefan_Boltzmann)

pi = np.pi


def integrate(function, lower, upper, nodes=80):
    x, weight = np.polynomial.legendre.leggauss(nodes)
    points = 0.5 * (upper - lower) * x + 0.5 * (upper + lower)
    return 0.5 * (upper - lower) * np.sum(weight * function(points))


def close(value, reference, tolerance):
    return abs(value / reference - 1) < tolerance


def spontaneous_rate(angular_frequency, dipole_moment):
    return (angular_frequency**3 * dipole_moment**2
            / (3 * pi * epsilon_0 * hbar * c**3))


# Average squared dipole projection, from explicit polarization vectors.
cosines, weights = np.polynomial.legendre.leggauss(12)
azimuths = 2 * pi * np.arange(16) / 16
dipole_axis = np.array([1.0, 2.0, 2.0]) / 3
orientation_average = 0.0
for cosine, weight in zip(cosines, weights):
    sine = np.sqrt(1 - cosine**2)
    for azimuth in azimuths:
        pol_1 = np.array([cosine * np.cos(azimuth),
                          cosine * np.sin(azimuth), -sine])
        pol_2 = np.array([-np.sin(azimuth), np.cos(azimuth), 0.0])
        mean_square = 0.5 * ((dipole_axis @ pol_1)**2
                             + (dipole_axis @ pol_2)**2)
        orientation_average += 0.5 * weight * mean_square / len(azimuths)
assert close(orientation_average, 1 / 3, 1e-12)

# A fixed linear polarization and randomly oriented dipoles.
beam_average = 0.5 * np.sum(weights * cosines**2)
assert close(beam_average, orientation_average, 1e-12)

# Schroedinger equation with hbar = epsilon_0 = dipole = omega_0 = 1.
# Each frequency is integrated separately and the probabilities are added,
# which assumes broadband light with random relative phases.
# Two phases give the phase average.
bin_omega = 0.005
bin_nu = bin_omega / (2 * pi)
bin_energy = 1e-6 * bin_omega
field = np.sqrt(2 * bin_energy)
band = 1 + np.arange(-100, 101) * bin_omega
drive = np.concatenate([band, band])
phase = np.concatenate([np.zeros(len(band)), np.full(len(band), pi / 2)])


def derivative(time, amplitudes):
    coupling = 1j * field * np.cos(drive * time + phase)
    rotation = np.exp(1j * time)
    return np.array([coupling * np.conj(rotation) * amplitudes[1],
                     coupling * rotation * amplitudes[0]])


amplitudes = np.zeros((2, len(drive)), dtype=complex)
amplitudes[0] = 1
time_step, steps = 0.1, 4000
excitation = {}
for step in range(steps):
    time = step * time_step
    s1 = derivative(time, amplitudes)
    s2 = derivative(time + time_step / 2, amplitudes + time_step * s1 / 2)
    s3 = derivative(time + time_step / 2, amplitudes + time_step * s2 / 2)
    s4 = derivative(time + time_step, amplitudes + time_step * s3)
    amplitudes = amplitudes + time_step * (s1 + 2 * s2 + 2 * s3 + s4) / 6
    if step + 1 in (steps // 2, steps):
        excitation[step + 1] = 0.5 * np.sum(abs(amplitudes[1])**2)
elapsed = time_step * steps / 2
aligned_rate = (excitation[steps] - excitation[steps // 2]) / elapsed
simulated_rate = aligned_rate * orientation_average
simulated_B_omega = simulated_rate / (bin_energy / bin_omega)
simulated_B_nu = simulated_rate / (bin_energy / bin_nu)
# Finite time, finite bandwidth and weak saturation limit the agreement.
assert close(simulated_B_omega, pi / 3, 2e-3)
assert close(simulated_B_nu, 1 / 6, 2e-3)

# Energy in a sphere for anisotropic light: arriving power times transit time.
radius = 1.0


def intensity(cosine):
    return 1 + 0.5 * cosine + 0.3 * cosine**2


power_time = integrate(
    lambda b: 2 * pi * b * 2 * np.sqrt(radius**2 - b**2) / c,
    0, radius, 400)
summed_intensity = 2 * pi * integrate(intensity, -1, 1)
mean_intensity = 0.5 * integrate(intensity, -1, 1)
sphere_density = power_time * summed_intensity / (4 * pi * radius**3 / 3)
assert close(sphere_density, 4 * pi * mean_intensity / c, 1e-6)

# Two polarizations per wave vector in a periodic cubic cavity.
integers = np.arange(-60, 61)
squares = (integers[:, None, None]**2 + integers[None, :, None]**2
           + integers[None, None, :]**2)
mode_count = 2 * np.count_nonzero((squares >= 50**2) & (squares < 60**2))
mode_formula = integrate(lambda n: 8 * pi * n**2, 50, 60)
# The tolerance allows for the discreteness of the cavity modes.
assert close(mode_count, mode_formula, 3e-3)

# Model atom and thermal radiation.
wavelength = 600e-9
dipole = 1.0e-29
temperature = 6000.0
nu = c / wavelength
omega = 2 * pi * nu
A = spontaneous_rate(omega, dipole)
B_nu = dipole**2 / (6 * epsilon_0 * hbar**2)
B = {"nu": B_nu,
     "omega": 2 * pi * B_nu,
     "lambda": wavelength**2 * B_nu / c,
     "J": 4 * pi * B_nu / c,
     "F": B_nu / c}

# Classical charged oscillator: decay rate from far-field radiated power.
swing = 1e-12


def radiated_per_angle(theta):
    far_field = (e * omega**2 * swing * np.sin(theta)
                 / (4 * pi * epsilon_0 * c**2))
    return 0.5 * epsilon_0 * c * far_field**2 * 2 * pi * np.sin(theta)


classical_decay = (integrate(radiated_per_angle, 0, pi)
                   / (0.5 * m_e * omega**2 * swing**2))
scaled_position = integrate(
    lambda x: x * np.sqrt(2 / pi) * x * np.exp(-x**2), -10, 10, 120)
oscillator_dipole = e * np.sqrt(hbar / (m_e * omega)) * scaled_position
oscillator_A = spontaneous_rate(omega, oscillator_dipole)
assert close(oscillator_A, classical_decay, 1e-9)

# Thermal occupation from a sum over oscillator levels.
energy_ratio = h * nu / (k * temperature)
levels = np.arange(200)
boltzmann = np.exp(-levels * energy_ratio)
occupation = np.sum(levels * boltzmann) / np.sum(boltzmann)
assert close(occupation, 1 / np.expm1(energy_ratio), 1e-12)


def thermal_density(frequency):
    return (8 * pi * h * frequency**3 / c**3
            / np.expm1(h * frequency / (k * temperature)))


def planck_radiance(frequency):
    return (2 * h * frequency**3 / c**2
            / np.expm1(h * frequency / (k * temperature)))


total_exitance = pi * integrate(
    planck_radiance, 0, 50 * k * temperature / h, 200)
assert close(total_exitance, Stefan_Boltzmann * temperature**4, 1e-8)

# Densities are the same band energy divided by three different widths.
low, high = nu * (1 - 1e-4), nu * (1 + 1e-4)
band_energy = integrate(thermal_density, low, high, 20)
measure = {"nu": band_energy / (high - low),
           "omega": band_energy / (2 * pi * high - 2 * pi * low),
           "lambda": band_energy / (c / low - c / high),
           "J": planck_radiance(nu),
           "F": 4 * pi * planck_radiance(nu)}
rate = {name: B[name] * measure[name] for name in B}
for name in rate:
    # The finite band width gives a relative error of order 1e-8.
    assert close(rate[name], A * occupation, 1e-6)

ratio_formula = {"nu": 8 * pi * h * nu**3 / c**3,
                 "omega": hbar * omega**3 / (pi**2 * c**3),
                 "lambda": 8 * pi * h * c / wavelength**5,
                 "J": 2 * h * nu**3 / c**2,
                 "F": 8 * pi * h * nu**3 / c**2}
for name in B:
    assert close(A / B[name], ratio_formula[name], 1e-10)


def population_ratio(induced_rate):
    equations = np.array([[induced_rate / A, -(1 + induced_rate / A)],
                          [1.0, 1.0]])
    lower, upper = np.linalg.solve(equations, np.array([0.0, 1.0]))
    return upper / lower


def temperature_from_ratio(ratio):
    return h * nu / (k * np.log(1 / ratio))


correct_ratio = population_ratio(rate["nu"])
assert close(correct_ratio, np.exp(-energy_ratio), 1e-6)

rate_high = B["omega"] * measure["nu"]
rate_low = B["nu"] * measure["omega"]
rate_direction = B["J"] * measure["F"]
assert close(rate_high / (A * occupation), 2 * pi, 1e-6)
assert close(rate_low / (A * occupation), 1 / (2 * pi), 1e-6)
assert close(rate_direction / (A * occupation), 4 * pi, 1e-6)
ratio_high = population_ratio(rate_high)
ratio_low = population_ratio(rate_low)
assert temperature_from_ratio(ratio_high) > temperature
assert temperature_from_ratio(ratio_low) < temperature

B_unit = {"nu": "m^3 J^-1 s^-2", "omega": "m^3 J^-1 s^-2",
          "lambda": "m^4 J^-1 s^-1", "J": "m^2 J^-1 s^-1",
          "F": "m^2 J^-1 s^-1"}
measure_unit = {"nu": "J s m^-3", "omega": "J s m^-3",
                "lambda": "J m^-4", "J": "J m^-2 (per sr)",
                "F": "J m^-2"}
print(f"wavelength = {wavelength * 1e9:.1f} nm")
print(f"transition dipole = {dipole:.3e} C m")
print(f"temperature = {temperature:.1f} K")
print(f"frequency nu = {nu:.5e} Hz")
print(f"angular frequency omega = {omega:.5e} rad/s")
print(f"A = {A:.5e} s^-1")
print(f"h nu/(k T) = {energy_ratio:.5f} (no unit)")
print(f"mean occupation n = {occupation:.6f} (no unit)")
print(f"A*n = {A * occupation:.5e} s^-1")
for name in B:
    print(f"B_{name} = {B[name]:.5e} {B_unit[name]}")
for name in measure:
    symbol = name if name in ("J", "F") else "u_" + name
    print(f"{symbol} = {measure[name]:.5e} {measure_unit[name]}")
for name in rate:
    print(f"rate from B_{name} = {rate[name]:.5e} s^-1")
print(f"B_omega/B_nu = {B['omega'] / B['nu']:.6f} (no unit)")
print(f"B_J/B_F = {B['J'] / B['F']:.6f} (no unit)")
print(f"A/B_nu = {A / B['nu']:.5e} J s m^-3")
print(f"A/B_omega = {A / B['omega']:.5e} J s m^-3")
print(f"wrong rate B_omega*u_nu = {rate_high:.5e} s^-1")
print(f"wrong rate B_nu*u_omega = {rate_low:.5e} s^-1")
print(f"wrong rate B_J*F = {rate_direction:.5e} s^-1")
print(f"correct p2/p1 = {correct_ratio:.6f} (no unit)")
print(f"p2/p1 from B_omega*u_nu = {ratio_high:.6f} (no unit)")
print(f"p2/p1 from B_nu*u_omega = {ratio_low:.6f} (no unit)")
print(f"false T, B_omega*u_nu = {temperature_from_ratio(ratio_high):.1f} K")
print(f"false T, B_nu*u_omega = {temperature_from_ratio(ratio_low):.1f} K")
print(f"simulated B_omega = {simulated_B_omega:.6f} (scaled units)")
print(f"formula B_omega = {pi / 3:.6f} (scaled units)")
print(f"simulated B_nu = {simulated_B_nu:.6f} (scaled units)")
print(f"formula B_nu = {1 / 6:.6f} (scaled units)")
print(f"cavity modes counted/formula = {mode_count / mode_formula:.6f}")
print(f"oscillator A/classical decay = {oscillator_A / classical_decay:.9f}")
print("tests ok")
```

It prints:

```
wavelength = 600.0 nm
transition dipole = 1.000e-29 C m
temperature = 6000.0 K
frequency nu = 4.99654e+14 Hz
angular frequency omega = 3.13942e+15 rad/s
A = 1.30494e+07 s^-1
h nu/(k T) = 3.99660 (no unit)
mean occupation n = 0.018722 (no unit)
A*n = 2.44311e+05 s^-1
B_nu = 1.69257e+20 m^3 J^-1 s^-2
B_omega = 1.06348e+21 m^3 J^-1 s^-2
B_lambda = 2.03250e-01 m^4 J^-1 s^-1
B_J = 7.09475e+12 m^2 J^-1 s^-1
B_F = 5.64582e+11 m^2 J^-1 s^-1
u_nu = 1.44343e-15 J s m^-3
u_omega = 2.29729e-16 J s m^-3
u_lambda = 1.20203e+06 J m^-4
J = 3.44355e-08 J m^-2 (per sr)
F = 4.32729e-07 J m^-2
rate from B_nu = 2.44311e+05 s^-1
rate from B_omega = 2.44311e+05 s^-1
rate from B_lambda = 2.44311e+05 s^-1
rate from B_J = 2.44311e+05 s^-1
rate from B_F = 2.44311e+05 s^-1
B_omega/B_nu = 6.283185 (no unit)
B_J/B_F = 12.566371 (no unit)
A/B_nu = 7.70978e-14 J s m^-3
A/B_omega = 1.22705e-14 J s m^-3
wrong rate B_omega*u_nu = 1.53505e+06 s^-1
wrong rate B_nu*u_omega = 3.88833e+04 s^-1
wrong rate B_J*F = 3.07010e+06 s^-1
correct p2/p1 = 0.018378 (no unit)
p2/p1 from B_omega*u_nu = 0.105253 (no unit)
p2/p1 from B_nu*u_omega = 0.002971 (no unit)
false T, B_omega*u_nu = 10651.0 K
false T, B_nu*u_omega = 4121.0 K
simulated B_omega = 1.046956 (scaled units)
formula B_omega = 1.047198 (scaled units)
simulated B_nu = 0.166628 (scaled units)
formula B_nu = 0.166667 (scaled units)
cavity modes counted/formula = 0.998961
oscillator A/classical decay = 1.000000000
tests ok
```
